\section*{The $1/c^2$ series of the Dirac--Coulomb levels: convergence and truncation error}

\subsection*{Statement}

An electron of mass $m$ is bound to a fixed point charge $Ze$, $Z>0$, with potential $V=-Z\alpha\hbar c/r$ and $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$. Put $x=(Z\alpha)^2$. At fixed $Z$, $e$, $m$ and $\hbar$, $x$ is proportional to $1/c^2$, so a power series in $x$ is a series in $1/c^2$. The total energy is $W$, the energy without rest energy is $E=W-mc^2$, and the Hartree energy is $E_h=\alpha^2mc^2$. With the Dirac quantum number $\kappa$ and $n_r=n-|\kappa|$, Sommerfeld's formula reads
\begin{equation}
w(x)=\frac{W}{mc^2}=\frac{n_r+\gamma}{\sqrt{(n_r+\gamma)^2+x}},\qquad \gamma=\sqrt{\kappa^2-x},\qquad E=Z^2E_h\,\frac{w(x)-1}{x}.
\label{level}
\end{equation}

\begin{enumerate}
\item The series of $E$ in $x$ has radius of convergence $\kappa^2$. The singularity that sets it is a square-root branch point at $Z\alpha=|\kappa|$.
\item For 1s,
\begin{equation}
E=-E_h\left(\frac{Z^2}{2}+\frac{Z^4\alpha^2}{8}+\frac{Z^6\alpha^4}{16}+\frac{5Z^8\alpha^6}{128}+\cdots\right),
\label{series}
\end{equation}
with numerical coefficients that fall off as $k^{-3/2}$.
\item If the 1s relativistic shift is replaced by its $\alpha^2$ term, the relative error is $(Z\alpha)^2/2$ to leading order.
\end{enumerate}

The five problems below prove these statements and apply them to hydrogen.

\subsection*{Problem 1. The 1s level and the small component}

For $\kappa=-1$ the radial functions $G$ (large) and $F$ (small), each including a factor $r$, obey
\begin{equation}
G'-\frac{G}{r}=\frac{W+mc^2-V}{\hbar c}\,F,\qquad
F'+\frac{F}{r}=-\frac{W-mc^2-V}{\hbar c}\,G .
\label{radial}
\end{equation}
Find the nodeless bound state for $Z\alpha<1$. Where does the expansion of the eliminated small component in powers of $(E-V)/(2mc^2)$ converge?

\paragraph{Solution.} The level is
\begin{equation}
W=mc^2\sqrt{1-x},
\label{ground}
\end{equation}
and the expansion converges for
\begin{equation}
r>r_c=\frac{Z\alpha}{3-\gamma}\,\frac{\hbar}{mc},\qquad \gamma=\sqrt{1-x}.
\label{rc}
\end{equation}

\emph{Proof.} Insert $G=r^{\gamma}e^{-\lambda r}$ and $F=\eta G$ with constant $\eta$. The terms in $1/r$ give
\begin{equation}
\gamma-1=\eta Z\alpha,\qquad \eta(\gamma+1)=-Z\alpha .
\end{equation}
Their product gives $\gamma^2=1-x$, and the regular solution takes the positive root. Hence $\eta=-(1-\gamma)/(Z\alpha)$ and $\eta^2=(1-\gamma)/(1+\gamma)$. The constant terms give
\begin{equation}
\lambda=-\eta\,\frac{W+mc^2}{\hbar c},\qquad \eta\lambda=\frac{W-mc^2}{\hbar c},
\end{equation}
so that $\eta^2=(mc^2-W)/(mc^2+W)$. Comparing the two forms of $\eta^2$ yields $W=\gamma mc^2$, which is \eqref{ground}. Then $\lambda=Z\alpha mc/\hbar>0$, and the state is normalizable.

The first equation of \eqref{radial} eliminates the small component:
\begin{equation}
F=\frac{\hbar c}{2mc^2+E-V}\left(G'-\frac{G}{r}\right).
\end{equation}
The geometric series of the prefactor converges where $|E-V|<2mc^2$. Here $E-V=mc^2(\gamma-1)+Z\alpha\hbar c/r$ is larger than $-mc^2$, so the condition is $E-V<2mc^2$, which is \eqref{rc}.

For every $Z>0$ there is thus a sphere around the nucleus in which this local expansion diverges. The convergence of the energy series has to be found from $W$ itself.

\subsection*{Problem 2. Coefficients of the 1s series}

Expand \eqref{ground} in $x$. Find the coefficients, their behaviour at large order and the radius of convergence.

\paragraph{Solution.} With $E=mc^2(\sqrt{1-x}-1)$ and $mc^2=Z^2E_h/x$,
\begin{equation}
\sqrt{1-x}=1-\sum_{k\ge1}c_kx^k,\qquad
E=-Z^2E_h\sum_{k\ge1}c_kx^{k-1},\qquad
c_k=\frac{1}{4^k(2k-1)}\binom{2k}{k},
\label{ck}
\end{equation}
\begin{equation}
c_k\simeq\frac{1}{2\sqrt{\pi}\,k^{3/2}}\quad(k\to\infty),
\label{asym}
\end{equation}
and the radius of convergence in $x$ is 1.

\emph{Proof.} The function $y=\sqrt{1-x}$ satisfies $2(1-x)y'=-y$. Comparing powers of $x$ gives
\begin{equation}
\frac{c_{k+1}}{c_k}=\frac{2k-1}{2k+2},\qquad c_1=\frac12 .
\label{ratio}
\end{equation}
The $c_k$ of \eqref{ck} satisfy this recursion and its starting value. The first four are $1/2$, $1/8$, $1/16$ and $5/128$, which proves \eqref{series}. The ratio \eqref{ratio} tends to 1, so the radius is 1. Stirling's formula gives $\binom{2k}{k}\simeq4^k/\sqrt{\pi k}$, from which \eqref{asym} follows.

\subsection*{Problem 3. Truncation error for 1s}

(a) Let $E_K$ be the sum of the terms $k=1,\dots,K$ of the energy series in \eqref{ck}. Bound $E_K-E$ for $0<x<1$ and evaluate it at $x=1$. (b) Let $\Delta E=E+Z^2E_h/2$ be the relativistic shift and $\Delta E_1=-Z^2E_hx/8$ its first term. Find $\delta=(\Delta E-\Delta E_1)/\Delta E$ in closed form.

\paragraph{Solution.} (a) With $b_K=4^{-K}\binom{2K}{K}$,
\begin{equation}
c_{K+1}x^K<\frac{E_K-E}{Z^2E_h}<x^K\min\left(\frac{c_{K+1}}{1-x},\,b_K\right),
\label{bound}
\end{equation}
and at $x=1$ the error is $Z^2E_hb_K$. (b) With $\gamma=\sqrt{1-x}$,
\begin{equation}
\delta=1-\frac{(1+\gamma)^2}{4}=\frac{x}{2}+\frac12\sum_{k\ge2}c_kx^k=\frac{x}{2}+\frac{x^2}{16}+\cdots .
\label{delta}
\end{equation}

\emph{Proof of (a).} The error is
\begin{equation}
E_K-E=Z^2E_h\sum_{k>K}c_kx^{k-1}.
\end{equation}
All its terms are positive, so the truncated energy lies above $E$, and the first term is the lower bound. By \eqref{ratio} the $c_k$ decrease, so a geometric series with ratio $x$ gives the first upper bound. For the second, $b_{k-1}=2k\,b_k/(2k-1)$ implies
\begin{equation}
b_{k-1}-b_k=\frac{b_k}{2k-1}=c_k .
\end{equation}
Since $b_k\to0$, the sum telescopes to $\sum_{k>K}c_k=b_K$. For $x<1$ each factor $x^{k-1}$ with $k>K$ is at most $x^K$. At $x=1$ all these factors equal 1. By Stirling's formula $b_K\simeq1/\sqrt{\pi K}$, so at the branch point the error falls off as $K^{-1/2}$.

\emph{Proof of (b).} From $x=1-\gamma^2$,
\begin{equation}
\Delta E=-\frac{Z^2E_h}{x}\left(1-\frac{x}{2}-\gamma\right)=-\frac{Z^2E_h}{x}\,\frac{(1-\gamma)^2}{2}.
\end{equation}
With $x^2=(1-\gamma)^2(1+\gamma)^2$ this gives $\Delta E_1/\Delta E=(1+\gamma)^2/4$. Hence
\begin{equation}
\delta=\frac{x}{4}+\frac{1-\gamma}{2},
\label{deltaalt}
\end{equation}
and inserting \eqref{ck} for $1-\gamma$ gives \eqref{delta}.

The table evaluates \eqref{deltaalt} for one-electron ions in the fixed-point-charge model, with the nuclear charges of silicon, copper and tungsten.

\begin{center}
\begin{tabular}{lcccc}
Ion & $Z$ & $Z\alpha$ & $x/2$ & $\delta$\\
\hline
Si & 14 & 0.102 & 0.00522 & 0.00523\\
Cu & 29 & 0.212 & 0.0224 & 0.0225\\
W & 74 & 0.540 & 0.146 & 0.152
\end{tabular}
\end{center}

\subsection*{Problem 4. Radius of convergence for any level}

Show that the series of \eqref{level} in $x$ has radius $\kappa^2$ for every $n_r\ge0$, and find its coefficients at large order.

\paragraph{Solution.} The nearest singularity is the branch point $x=\kappa^2$, and the coefficient of $x^k$ in $w$ behaves as
\begin{equation}
w_k\simeq-\frac{|\kappa|^3}{(n_r^2+\kappa^2)^{3/2}}\;\frac{\kappa^{-2k}}{2\sqrt{\pi}\,k^{3/2}}\qquad(k\to\infty).
\label{general}
\end{equation}

\emph{Proof.} Since $\gamma^2=\kappa^2-x$,
\begin{equation}
w=\frac{n_r+\gamma}{\sqrt{D}},\qquad D=(n_r+\gamma)^2+x=n_r^2+\kappa^2+2n_r\gamma .
\label{D}
\end{equation}
For complex $x$ with $|x|\le\kappa^2$ and $x\ne\kappa^2$, the real part of $\kappa^2-x$ is positive. The principal root $\gamma$ is then analytic with positive real part. So $D$ also has positive real part, $\sqrt D$ is analytic and nonzero, and $w$ is analytic. At $x=0$, $\gamma=|\kappa|$ and $w=1$, so the division by $x$ in $E$ creates no pole.

Near $x=\kappa^2$, $w$ is a power series in $\gamma$ with linear coefficient
\begin{equation}
\left.\frac{dw}{d\gamma}\right|_{\gamma=0}=\frac{1}{\sqrt{n_r^2+\kappa^2}}-\frac{n_r^2}{(n_r^2+\kappa^2)^{3/2}}=\frac{\kappa^2}{(n_r^2+\kappa^2)^{3/2}}\neq0 .
\label{slope}
\end{equation}
Because $d\gamma/dx=-1/(2\gamma)$, the derivative $dw/dx$ diverges there. The point is singular, and the radius is $\kappa^2$.

Even powers of $\gamma$ are polynomials in $x$. By Darboux's theorem, which applies because $x=\kappa^2$ is the one singular point on the circle, the term linear in $\gamma=|\kappa|\sqrt{1-x/\kappa^2}$ fixes the leading behaviour. The term in $\gamma^3$ contributes at relative order $1/k$. Using \eqref{asym} with $x/\kappa^2$ in place of $x$ and multiplying by \eqref{slope} gives \eqref{general}.

The factor $k^{-3/2}$ makes the series converge on the circle $|x|=\kappa^2$ too. For real $Z\alpha$ it therefore converges when $Z\alpha\le|\kappa|$ and diverges when $Z\alpha>|\kappa|$.

\subsection*{Problem 5. Hydrogen 1s}

Set $Z=1$ in the same model, a fixed point nucleus without radiative corrections. Express the terms of \eqref{series} as frequencies $E/h$. How large is the $\alpha^4$ term in kHz and MHz, and what error remains when the series stops before it or after it?

\paragraph{Solution.} The $\alpha^4$ term lowers the level by
\begin{equation}
\nu_4=\frac{\alpha^4E_h}{16h},
\end{equation}
which is 1166.13 kHz, or 1.166 MHz.

\emph{Proof.} The neighbouring terms lower the level by
\begin{equation}
\nu_2=\frac{\alpha^2E_h}{8h},\qquad \nu_6=\frac{5\alpha^6E_h}{128h},
\end{equation}
which are 43797.1 MHz and 38.8 Hz.

\emph{Stopping after the $\alpha^2$ term.} The definition of $\delta$ gives $\Delta E=\Delta E_1/(1-\delta)$, so the omitted part is
\begin{equation}
\nu_{\mathrm{rest}}=\nu_2\,\frac{\delta}{1-\delta}.
\end{equation}
Equation \eqref{deltaalt} with $x=\alpha^2$ gives $\delta=$ 2.66 × 10⁻⁵, and the truncated level lies 1166.17 kHz too high. The leading estimate $\alpha^2/2$ of the relative error is 2.66 × 10⁻⁵.

\emph{Stopping after the $\alpha^4$ term.} The bound \eqref{bound} with $K=3$ encloses the remaining error:
\begin{equation}
\nu_6<\nu_{\mathrm{rest}}-\nu_4<\frac{\nu_6}{1-\alpha^2}.
\end{equation}
To three figures it is 38.8 Hz. Including the $\alpha^4$ term thus reduces the truncation error of this model level from above 1 MHz to below 1 kHz.